# The low-energy critical angle for axial channelling: derivation and limits: verification in Python

```python
"""Low-energy critical angle for axial channelling.

Result under test: the condition E*psi^2 = U(psi*d), with the large-distance
tail of Lindhard's string potential, gives
    psi2 = sqrt(C*a*psi1/(sqrt(2)*d)),  proportional to E^(-1/4).
E: ion energy (eV); d: atomic spacing in the row (nm); a: screening length (nm);
C = sqrt(3); K = Z1*Z2*e^2/(4*pi*eps0) (eV nm); psi1 = sqrt(2K/(E d));
U(r) = (K/d)*ln(1 + C^2 a^2/r^2).  Angles are in radians unless labelled.
Example: boron at 5 keV along a <100> row of silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0

Z1, Z2 = 5, 14
mass_ion, mass_atom = 11.009, 28.085          # atomic mass units
lattice = 0.5431                              # nm, silicon cube edge
d = lattice                                   # spacing along <100>
E0 = 5000.0                                   # eV
temperature, debye_temperature = 300.0, 540.0  # K, the latter is rough
C = np.sqrt(3.0)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9   # nm
K = Z1 * Z2 * coulomb
a = 0.8853 * bohr / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
b = C * a


def psi1(E):
    return np.sqrt(2 * K / (E * d))


def psi2(E):
    return np.sqrt(C * a * psi1(E) / (np.sqrt(2) * d))


def expansion_parameter(E):
    return np.sqrt(2) * C * a / (psi1(E) * d)


def U_full(r):
    return K / d * np.log1p(b**2 / r**2)


def U_tail(r):
    return K / d * b**2 / r**2


def critical_root(potential, E):
    """Numerical root of E*psi^2 = U(psi*d)."""
    return brentq(lambda p: E * p**2 - potential(p * d), 1e-4, 5.0,
                  xtol=1e-14, rtol=1e-13)


def local_exponent(potential, E):
    up, down = critical_root(potential, 1.01 * E), critical_root(potential, E / 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


angle2 = psi2(E0)
r_min = angle2 * d
x0 = expansion_parameter(E0)

# String potential from the average of the atomic potential along the row
for r in (0.5 * a, r_min, 0.15):
    average = 2 / d * quad(lambda z: K * (1 / np.hypot(r, z)
                           - 1 / np.sqrt(r * r + b * b + z * z)), 0, np.inf)[0]
    assert abs(average / U_full(r) - 1) < 1e-5

# Closed formula against numerical roots, and the first correction
for E in (500.0, 5000.0, 50000.0):
    assert abs(critical_root(U_tail, E) / psi2(E) - 1) < 1e-9
for E in (5.0, 50.0, 500.0):                  # formal limit of small x
    x = expansion_parameter(E)
    assert abs(critical_root(U_full, E) / psi2(E) - (1 - x / 8)) < 0.05 * x**2
assert abs(local_exponent(U_full, 5.0) + 0.25) < 0.002
for power in (1, 2, 3):                       # tail r^(-m): E^(-1/(m+2))
    slope = local_exponent(lambda r: 0.01 * r**(-power), E0)
    assert abs(slope + 1 / (power + 2)) < 1e-6

# Continuum path in the tail: r^2 = closest^2 + psi^2 z^2
test_angle = 0.8 * angle2
closest = angle2**2 * d / test_angle
path = solve_ivp(lambda z, y: [y[1], K * b**2 / (d * E0 * y[0]**3)],
                 (0, 5 * d), [closest, 0.0], rtol=1e-10, atol=1e-13)
assert abs(path.y[0, -1] / np.hypot(closest, test_angle * 5 * d) - 1) < 1e-7

# First harmonic of the row along that path, in units of d and psi2
for phi in (0.9, 1.0, 1.3):
    harmonic = 2 * quad(lambda t: 1 / (phi**-2 + phi**2 * t**2), 0, np.inf,
                        weight="cos", wvar=2 * np.pi, epsabs=1e-10)[0]
    assert abs(harmonic / (np.pi * np.exp(-2 * np.pi / phi**2)) - 1) < 1e-4


def decay_length(potential, turning_point, psi):
    """Integral of dr/sqrt(U/E - psi^2) from 0 to the turning point, over d."""
    def integrand(t):
        r = turning_point * np.sin(t)
        return turning_point * np.cos(t) / np.sqrt(potential(r) / E0 - psi**2)
    return quad(integrand, 0, np.pi / 2)[0] / d


length_tail = decay_length(U_tail, r_min, angle2)
turning_full = b / np.sqrt(np.expm1(E0 * angle2**2 * d / K))
length_full = decay_length(U_full, turning_full, angle2)
assert abs(length_tail - 1) < 1e-5
assert abs(decay_length(U_tail, closest, test_angle) - 0.8**-2) < 1e-5
assert length_full > length_tail

# Atom-by-atom deflection of ions that enter with all phases
phases = (np.arange(400) + 0.5) / 400
random = np.random.default_rng(7)


def exit_ratio(psi, E, tail=False, vibration=0.0):
    """Final angle over initial angle, both far from the row."""
    potential = U_tail if tail else U_full
    softening = 0.0 if tail else b**2
    far = 10.0                                # nm, isolated row
    r = far + psi * d * phases
    angle = -np.sqrt(psi**2 - potential(r) / E)
    for _ in range(int(2 * far / (psi * d))):
        r = r + angle * d / 2
        s = r
        if vibration > 0:
            s = r - vibration * random.normal(size=r.size)
        force = 2 * K / d * b**2 / (s * (s**2 + softening))
        angle = angle + d * force / (2 * E)
        r = r + angle * d / 2
    return np.sqrt(angle**2 + potential(r) / E) / psi


def largest_change(psi, E, tail=False):
    return np.max(np.abs(exit_ratio(psi, E, tail) - 1))


ratios = (0.6, 0.75, 0.8, 1.0, 1.2, 1.5)
change = {q: largest_change(q * angle2, E0, tail=True) for q in ratios}
assert change[0.8] < 0.01
assert 0.02 < change[1.0] < 0.15
assert change[1.5] > 0.3
# Exponential rate; higher orders in psi/psi2 limit the agreement
rate = -(np.log(change[0.6] * 0.6**2) - np.log(change[0.75] * 0.75**2)) \
    / (0.6**-2 - 0.75**-2)
assert abs(rate / (2 * np.pi) - 1) < 0.15
# The softer core of the full string makes the reflection smoother
change_full = largest_change(angle2, E0)
assert change_full < change[1.0]


def ten_percent_angle(E):
    """Initial angle for a 10 percent exit-angle change, impulse approximation."""
    return brentq(lambda p: largest_change(p, E) - 0.1, 0.5 * psi2(E),
                  2 * psi2(E), xtol=1e-5)


# Full string in the formal limit of small x: the exponent tends to -1/4
limit_slope = np.log(ten_percent_angle(50.0) / ten_percent_angle(5.0)) / np.log(10.0)
assert abs(limit_slope + 0.25) < 0.01
# At implant energies the softer core makes the fall slower than E^(-1/4)
energies = (1000.0, 5000.0, 20000.0)
break_angle = [ten_percent_angle(E) for E in energies]
break_slope = np.log(break_angle[2] / break_angle[0]) / np.log(20.0)
assert -0.25 < break_slope < -0.15
assert all(0.6 < p / psi2(E) < 1.4 for p, E in zip(break_angle, energies))


def newton_change(psi, E):
    """Newtonian motion past fixed discrete atoms, no impulse approximation."""
    start, step = 0.6, 0.004                  # nm
    z = d * (np.arange(32) + 0.5) / 32
    x = np.full(32, start)
    vx = np.full(32, -np.sqrt(psi**2 - U_full(start) / E))
    vz = np.full(32, np.sqrt(1 - psi**2))
    offsets = np.arange(-12, 13)

    def acceleration(x, z):
        dz = z[:, None] - d * (np.round(z / d)[:, None] + offsets)
        R2 = x[:, None]**2 + dz**2
        g = K / (2 * E) * (R2**-1.5 - (R2 + b**2)**-1.5)
        return x * g.sum(axis=1), (g * dz).sum(axis=1)

    ax, az = acceleration(x, z)
    for _ in range(int(2 * start / psi / step)):
        vx, vz = vx + ax * step / 2, vz + az * step / 2
        x, z = x + vx * step, z + vz * step
        ax, az = acceleration(x, z)
        vx, vz = vx + ax * step / 2, vz + az * step / 2
    return np.max(np.abs(np.sqrt(vx**2 + U_full(x) / E) / psi - 1))


newton = {q: newton_change(q * angle2, E0) for q in (0.7, 1.0, 1.5)}
assert newton[0.7] < 0.02
assert newton[1.5] > 0.2

# Size of neglected effects
a_zbl = 0.8853 * bohr / (Z1**0.23 + Z2**0.23)
weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
decays = np.array([3.2, 0.9423, 0.4029, 0.2016]) / a_zbl


def U_zbl(r):
    return 2 * K / d * np.sum(weights * k0(decays * r))


zbl_average = 2 / d * quad(lambda z: K / np.hypot(r_min, z) * np.sum(
    weights * np.exp(-decays * np.hypot(r_min, z))), 0, np.inf)[0]
assert abs(zbl_average / U_zbl(r_min) - 1) < 1e-5
r0 = lattice / np.sqrt(8 * np.pi)             # eight rows per cube face
floor_ratio = U_full(r0) / (E0 * angle2**2)
theta = debye_temperature / temperature
debye = quad(lambda t: t / np.expm1(t), 0, theta)[0] / theta**2
vibration = 1e9 * np.sqrt(3 * const.hbar**2 * (debye + 0.25) / (
    mass_atom * const.atomic_mass * const.k * debye_temperature))
rms_static = np.sqrt(np.mean((exit_ratio(angle2, E0) - 1)**2))
rms_vibrating = np.sqrt(np.mean(
    (exit_ratio(angle2, E0, vibration=vibration) - 1)**2))
assert rms_vibrating > rms_static
speed = np.sqrt(2 * E0 * const.e / (mass_ion * const.atomic_mass))
stopping = (8 / lattice**3) * 8 * np.pi * coulomb * bohr * Z1**(7 / 6) * Z2 \
    / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed / (const.alpha * const.c)
recoil_bound = E0 * mass_ion / mass_atom * (2 * angle2)**2

tilt = np.radians(7.0)
E_tilt = brentq(lambda E: critical_root(U_tail, E) - tilt, 100, 1e5)
E_tilt_full = brentq(lambda E: critical_root(U_full, E) - tilt, 100, 1e5)
E_rows = brentq(lambda E: psi2(E) * d - r0, 10, 1e5)
E_tail = brentq(lambda E: expansion_parameter(E) - 1, 100, 1e7)
E_lindhard = brentq(lambda E: psi1(E) - a / d, 100, 1e8)
full_angle, zbl_angle = critical_root(U_full, E0), critical_root(U_zbl, E0)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("ion energy E", E0 / 1000, "keV")
show("row spacing d", d, "nm")
show("e^2/(4 pi eps0)", coulomb, "eV nm")
show("K = Z1 Z2 e^2/(4 pi eps0)", K, "eV nm")
show("screening length a", a, "nm")
show("C a", b, "nm")
show("psi1", psi1(E0), "rad")
show("psi2", angle2, "rad")
show("psi2", np.degrees(angle2), "deg")
show("r_min = psi2 d", r_min, "nm")
show("transverse energy E psi2^2", E0 * angle2**2, "eV")
show("expansion parameter x", x0)
show("root with full string potential", np.degrees(full_angle), "deg")
show("full root / psi2", full_angle / angle2)
show("1 - x/8", 1 - x0 / 8)
show("energy exponent, full string, at E", local_exponent(U_full, E0))
for E in (1000.0, 20000.0):
    show(f"psi2 at {E/1000:.0f} keV", np.degrees(psi2(E)), "deg")
show("energy where psi2 = 7 deg", E_tilt / 1000, "keV")
show("energy where full root = 7 deg", E_tilt_full / 1000, "keV")
show("energy where psi2 d = r0", E_rows / 1000, "keV")
show("energy where x = 1", E_tail / 1000, "keV")
show("full root / psi2 at x = 1", critical_root(U_full, E_tail) / psi2(E_tail))
show("energy where psi1 = a/d", E_lindhard / 1000, "keV")
show("full root / psi2 at psi1 = a/d",
     critical_root(U_full, E_lindhard) / psi2(E_lindhard))
for q in ratios:
    show(f"largest exit-angle change, tail, psi/psi2 = {q}", 100 * change[q], "%")
show("exponential rate / (2 pi)", rate / (2 * np.pi))
show("largest change at psi2, full string", 100 * change_full, "%")
show("L/d at psi2, tail", length_tail)
show("L/d at psi2, full string", length_full)
for q in newton:
    show(f"largest change, Newton, psi/psi2 = {q}", 100 * newton[q], "%")
for E, p in zip(energies, break_angle):
    show(f"10% change angle, impulse approximation, at {E/1000:.0f} keV", np.degrees(p), "deg")
show("energy exponent of 10% angle, impulse approximation, 1 to 20 keV", break_slope)
show("same exponent, formal low-energy limit", limit_slope)
show("root with ZBL string", np.degrees(zbl_angle), "deg")
show("energy exponent with ZBL string, at E", local_exponent(U_zbl, E0))
show("row-area radius r0", r0, "nm")
show("U(r0) / (E psi2^2)", floor_ratio)
show("temperature", temperature, "K")
show("Debye temperature (rough)", debye_temperature, "K")
show("rms vibration, one direction", vibration, "nm")
show("rms exit-angle change at psi2, static", 100 * rms_static, "%")
show("rms exit-angle change at psi2, vibrating, one random sample", 100 * rms_vibrating, "%")
show("electronic stopping", stopping, "eV/nm")
show("electronic loss over path 4d", stopping * 4 * d, "eV")
show("upper bound of recoil loss", recoil_bound, "eV")
print("verified")
```

Output:

```
ion energy E: 5 keV
row spacing d: 0.5431 nm
e^2/(4 pi eps0): 1.44 eV nm
K = Z1 Z2 e^2/(4 pi eps0): 100.8 eV nm
screening length a: 0.01585 nm
C a: 0.02746 nm
psi1: 0.2725 rad
psi2: 0.0987 rad
psi2: 5.655 deg
r_min = psi2 d: 0.0536 nm
transverse energy E psi2^2: 48.7 eV
expansion parameter x: 0.2624
root with full string potential: 5.48 deg
full root / psi2: 0.9691
1 - x/8: 0.9672
energy exponent, full string, at E: -0.2651
psi2 at 1 keV: 8.456 deg
psi2 at 20 keV: 3.999 deg
energy where psi2 = 7 deg: 2.129 keV
energy where full root = 7 deg: 1.966 keV
energy where psi2 d = r0: 0.2997 keV
energy where x = 1: 72.61 keV
full root / psi2 at x = 1: 0.898
energy where psi1 = a/d: 435.6 keV
full root / psi2 at psi1 = a/d: 0.8011
largest exit-angle change, tail, psi/psi2 = 0.6: 0.0002574 %
largest exit-angle change, tail, psi/psi2 = 0.75: 0.0926 %
largest exit-angle change, tail, psi/psi2 = 0.8: 0.3248 %
largest exit-angle change, tail, psi/psi2 = 1.0: 11.35 %
largest exit-angle change, tail, psi/psi2 = 1.2: 122.6 %
largest exit-angle change, tail, psi/psi2 = 1.5: 1702 %
exponential rate / (2 pi): 1.008
largest change at psi2, full string: 6.482 %
L/d at psi2, tail: 1
L/d at psi2, full string: 1.088
largest change, Newton, psi/psi2 = 0.7: 0.008769 %
largest change, Newton, psi/psi2 = 1.0: 5.281 %
largest change, Newton, psi/psi2 = 1.5: 371.3 %
10% change angle, impulse approximation, at 1 keV: 8.535 deg
10% change angle, impulse approximation, at 5 keV: 5.834 deg
10% change angle, impulse approximation, at 20 keV: 4.282 deg
energy exponent of 10% angle, impulse approximation, 1 to 20 keV: -0.2302
same exponent, formal low-energy limit: -0.2488
root with ZBL string: 5.077 deg
energy exponent with ZBL string, at E: -0.2548
row-area radius r0: 0.1083 nm
U(r0) / (E psi2^2): 0.2373
temperature: 300 K
Debye temperature (rough): 540 K
rms vibration, one direction: 0.007613 nm
rms exit-angle change at psi2, static: 3.858 %
rms exit-angle change at psi2, vibrating, one random sample: 64.33 %
electronic stopping: 45.91 eV/nm
electronic loss over path 4d: 99.73 eV
upper bound of recoil loss: 76.37 eV
verified
```
